# Maximum temperature of a Joule-heated metallic filament from the Wiedemann-Franz law, part 2

A metallic filament joins two electrodes at temperature $T_0$, with a voltage $V$ between them. We want its highest steady temperature $T_{\max}$. Electrons have charge $-e$ and electrochemical potential $\tilde\mu=-e\phi$; the potential $\phi$ runs from $-V/2$ to $+V/2$. With electrical conductivity $\sigma$ and thermal conductivity $\kappa$,

$$\nabla\cdot(\sigma\nabla\phi)=0, \tag{1}$$

$$\nabla\cdot(\kappa\nabla T)+\sigma|\nabla\phi|^2=0. \tag{2}$$

If electrons carry all the heat, with $\kappa=L\sigma T$ (the Wiedemann-Franz law) and $L=2.443\times10^{-8}$ V²/K², and heat leaves only through the electrodes, then for any shape and any variation of $\sigma$ with place and temperature

$$T^2=T_0^2+\frac{1}{L}\left(\frac{V^2}{4}-\phi^2\right), \tag{4}$$

$$\boxed{T_{\max}^2=T_0^2+\frac{V^2}{4L}}$$

For electrodes at $T_1$ (at $-V/2$) and $T_2$,

$$T^2=\frac{T_1^2+T_2^2}{2}+\frac{V^2}{4L}+\frac{T_2^2-T_1^2}{V}\phi-\frac{\phi^2}{L}. \tag{5}$$

The sheet test listed at the end solved (1) and (2) on a sheet with uneven conductivity and an insulating slit. Its "local error" is the largest departure of $T^2$ from (5), as a fraction of $T_{\max}^2$.

A lattice conductivity $\kappa_{ph}$ makes $\kappa=L\sigma T+\kappa_{ph}$. For constant $b=\kappa_{ph}/\sigma$,

$$\left(T_{\max}+\frac bL\right)^2=\left(T_0+\frac bL\right)^2+\frac{V^2}{4L}. \tag{6}$$

Thermoelectric terms, proportional to $K_1$, were dropped above. The full particle and heat currents are

$$\mathbf J_N=-\frac1{e^2}\left[K_0\nabla\tilde\mu+\frac{K_1}{T}\nabla T\right],\qquad
\mathbf J_Q=-\frac1{e^2}\left[K_1\nabla\tilde\mu+\frac{K_2}{T}\nabla T\right],$$

$$K_n=\int\sigma(\varepsilon)(\varepsilon-\mu)^n\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon ,$$

with band energy $\varepsilon$, chemical potential $\mu$, Fermi function $f$ and energy-resolved conductivity $\sigma(\varepsilon)$.

The example is a copper filament in the SiO₂ layer of an electrochemical metallization cell, where copper ions form and dissolve a metallic bridge. Its rough typical values are length $\ell=30$ nm, radius $a=5$ nm, cross-section $A=\pi a^2=7.85\times10^{-17}$ m², $\sigma=5\times10^6$ S/m at $T_0=300$ K, $\kappa_{ph}=4$ W/(m K) and $V=0.2$ V. The resistivity rises by $3\times10^{-4}$ of its cold value per kelvin. The ideal maximum is 707 K ($k_BT_{\max}\approx61$ meV), or 688 K by (6). The hot resistance is 83 Ω and the current 2.4 mA. Below, $\kappa_{ox}$ is the thermal conductivity of the oxide and $D$ the electron diffusion coefficient.

### 10. When the formula is an upper bound

Lattice conduction lowered the maximum. This can be shown more generally for a filament whose temperature and potential vary along its length $x$ alone. Let $\phi$ increase with $x$, let $I=\sigma A\,d\phi/dx>0$ be the magnitude of the current, and let $s\ge0$ be the heat removed per unit length by any other route. The heat flow towards larger $x$ is

$$Q=-\kappa A\frac{dT}{dx}=-\frac{\kappa}{\sigma}I\frac{dT}{d\phi}.$$

The Joule heat per unit length is $I\,d\phi/dx$, so $dQ/dx=I\,d\phi/dx-s$.

Let the temperature peak at potential $\phi_m$ inside the filament, where $Q=0$. Integrating the balance from there, and using $s\ge0$, gives $Q\le I(\phi-\phi_m)$ for $\phi>\phi_m$. Since $\kappa/\sigma=LT+\kappa_{ph}/\sigma\ge LT$, it follows that

$$-LT\frac{dT}{d\phi}\le\phi-\phi_m .$$

Where $T$ falls with $\phi$, the left side is at most $Q/I$, which is at most $\phi-\phi_m$. Where $T$ rises, the left side is negative and the inequality holds at once. Integrate from $\phi_m$ to the electrode at $V/2$:

$$\tfrac12L(T_{\max}^2-T_0^2)\le\tfrac12\left(\tfrac V2-\phi_m\right)^2 .$$

The mirror argument on the other side gives the same statement with $V/2+\phi_m$. The smaller of these two distances is at most $V/2$, so

$$T_{\max}^2\le T_0^2+\frac{V^2}{4L}.$$

The conditions matter. $V$ must be the drop between surfaces that really are at $T_0$, the Wiedemann-Franz law must hold for the electrons, and no part of the surroundings may return heat to the filament. Under these conditions a voltage below 0.427 V cannot bring the filament to 1400 K, and one below 0.414 V cannot bring it to 1358 K, the melting point of bulk copper. A filament a few nanometres thick may melt at a lower temperature.

### 11. Loss into the oxide, and atoms cooler than electrons

**Side loss.** The oxide around the filament lies between the same two electrodes, at $z=0$ and $z=\ell$. Approximate the temperature rise along the filament by a half sine. In the oxide, at distance $\rho$ from the axis, the rise is then proportional to $f(\rho)\sin(\pi z/\ell)$ with $f(a)=1$, and Laplace's equation requires

$$f''+\frac{f'}{\rho}-\left(\frac{\pi}{\ell}\right)^2f=0 .$$

The solution that decays outward is $f=K_0(\pi\rho/\ell)/K_0(u)$, where $u=\pi a/\ell$. From here on $K_0$ and $K_1$ are modified Bessel functions. Since $K_0'=-K_1$, the heat lost per unit length and per kelvin of local rise is

$$g=-2\pi a\,\kappa_{ox}f'(a)=2\pi\kappa_{ox}\,u\,\frac{K_1(u)}{K_0(u)} .$$

For $\kappa_{ox}=1.4$ W/(m K) and $u=0.524$ this is 8.11 W/(m K), and a finite-difference solution of the radial equation gives the same value. Including this loss, but no lattice conduction, lowers the computed maximum from 707 K to 661 K. With both it is 645 K.

**Two temperatures.** Joule heat goes first to the electrons, which pass it to the atoms at a rate $G(T_e-T_a)$ per unit volume. Here $T_e$ and $T_a$ are the electron and atom temperatures, and $G=10^{17}$ W/(m³ K) is a rough value for copper. The electrons conduct with $L\sigma T_e$. The atoms conduct with $\kappa_{ph}$ and lose heat to the oxide:

$$\frac{d}{dx}\left(\kappa_{ph}\frac{dT_a}{dx}\right)+G(T_e-T_a)-\frac gA(T_a-T_0)=0 .$$

If both temperature rises are approximated by half sines, the derivative term becomes $-\kappa_{ph}(\pi/\ell)^2(T_a-T_0)$. Solving for the ratio of the rises,

$$\frac{T_a-T_0}{T_e-T_0}=\frac{G}{G+g/A+\kappa_{ph}(\pi/\ell)^2}. \tag{7}$$

In units of $10^{17}$ W/(m³ K), $G=1$, $g/A=8.11/(7.85\times10^{-17})\to1.03$, and $\kappa_{ph}(\pi/\ell)^2\to0.44$. The ratio is $1/2.47\approx0.40$. The numerical solution gives peaks of 679 K for the electrons and 459 K for the atoms, a ratio of $159/379\approx0.42$. This one-dimensional solution treats each temperature as uniform across the filament. For the atoms that is rough: if they are heated evenly, the axis of the filament is warmer than its surface by about $g(T_a-T_0)/(4\pi\kappa_{ph})\approx26$ K. With the radial profile resolved, the atoms peak near 477 K on the axis and 454 K at the surface, while the electrons stay near 680 K.

So in this model the formula comes close to the electron temperature, while the atoms are more than 200 K cooler than it says. The model assumes perfect thermal contact between copper and oxide. A contact conductance of $10^8$ W/(m² K), a plausible order of magnitude for a metal on an oxide, is smaller than the value $g/(2\pi a)\approx2.6\times10^8$ W/(m² K) of the oxide itself. Such a contact would reduce the side loss and leave the atoms warmer, though still well below the electrons. Ion motion responds to the atoms, so a switching rate computed with 707 K would use the wrong temperature.

The electrons are also hotter here (679 K) than when one common temperature was imposed (645 K). In the half-sine estimate, the atoms remove $S=g/A+\kappa_{ph}(\pi/\ell)^2$ per unit volume and kelvin of their own rise. By (7), the electrons lose $GS/(G+S)$ per kelvin of theirs. This is less than $S$, because heat must cross the coupling first.

**Dependence on size.** For a single temperature with constant material parameters, the absolute size still drops out when side loss and lattice conduction are included, because every term scales as the inverse square of length at fixed shape. The coupling $G$ breaks this scaling. In (7) the terms competing with $G$ fall as the filament grows. A filament 100 nm long with a radius of 20 nm, at the same voltage and with the same material parameters, has peaks of 658 K for the electrons and 626 K for the atoms in the same one-dimensional model. It carries 11.7 mA. The one-dimensional model is rough for the atoms here too: with their radial profile resolved, they peak near 644 K on the axis and 610 K at the surface, a spread as large as the gap between electrons and atoms.

### 12. Where the voltage really drops

**Spreading resistance.** Current entering an electrode spreads out from the end of the filament, and this region also has resistance. Treat the end as an equipotential disc of radius $a$ on a half-space of conductivity $\sigma_{el}$. The equipotentials are half spheroids with semi-axes $\sqrt{a^2+\lambda^2}$ and $\lambda$. For a potential that depends on $\lambda$ alone, Laplace's equation in these coordinates is

$$\frac{d}{d\lambda}\left[(a^2+\lambda^2)\frac{d\phi}{d\lambda}\right]=0 .$$

Far away $\lambda$ becomes the radius, and the current crosses a hemisphere of area $2\pi\lambda^2$. This fixes the constant, so $|d\phi/d\lambda|=I/[2\pi\sigma_{el}(a^2+\lambda^2)]$. The resistance is

$$R_s=\frac1{2\pi\sigma_{el}}\int_0^\infty\frac{d\lambda}{a^2+\lambda^2}=\frac{1}{2\pi\sigma_{el}}\cdot\frac{\pi}{2a}=\frac1{4\sigma_{el}a}.$$

For $\sigma_{el}=10^7$ S/m it is 5.0 Ω at each end. The filament takes the fraction $q=83/(83+10)\approx0.892$ of the total voltage. There are two cases.

- If 0.2 V is the drop between cold regions deep in the electrodes, the theorem applies to the whole metallic path, including the electrodes. The ideal maximum stays at 707 K. The ends of the filament lie at $\phi=\pm qV/2$, so by the local law their temperature is $\sqrt{T_0^2+(1-q^2)V^2/(4L)}\approx416$ K.
- If 0.2 V is the drop across the filament alone, the total is $V/q$, and the ideal maximum rises to about 777 K, if the small change of $q$ caused by the warmer ends is ignored.

The second case does not contradict the upper bound. The ends are then not at $T_0$, and the bound holds with the total voltage.

**Ballistic transport.** The theory assumes many collisions along the filament. For free electrons of mass $m$, density $n=k_F^3/(3\pi^2)$ and Fermi velocity $v_F=\hbar k_F/m$, the Drude formula with mean free path $l=v_F\tau$ gives

$$\sigma=\frac{ne^2\tau}{m}=\frac{ne^2l}{\hbar k_F}=\frac{e^2k_F^2l}{3\pi^2\hbar}.$$

With a Fermi energy of 7.0 eV, $l\approx3.3$ nm, about one ninth of the length. Even without collisions a narrow channel has a resistance. It holds about $Ak_F^2/(4\pi)=(k_Fa)^2/4$ transverse modes, each with conductance $2e^2/h$, so

$$R_b=\frac{h}{2e^2}\,\frac{4}{(k_Fa)^2}\approx11\ \Omega .$$

This is about 14% of the 83 Ω of the filament. The diffusive picture is usable here but not accurate to a few per cent. The same free-electron formula gives the electrodes, with twice the conductivity, a mean free path longer than the radius $a$, so the spreading resistance is a rough estimate too.

**Meaning of the electron temperature.** An electron diffuses out of the filament in about $\ell^2/(\pi^2D)\approx0.05$ ps, with $D=v_Fl/3$. Collisions among the electrons need longer, roughly a few tenths of a picosecond to one picosecond, to share out their energy. The energy distribution in this short filament is therefore not a Fermi function. Here $T_e$ should be read as a measure of energy: it is the temperature at which a Fermi distribution would hold the same thermal energy. For the ideal filament the formula still holds in this sense. The exchange term $G(T_e-T_a)$ of part 11 is then only approximate. The lattice responds to $\int f(1-f)\,dE/k_B$, which for collisionless electrons at the centre of the ideal filament is about 731 K rather than 707 K.

**Thermoelectric terms.** The Seebeck coefficient has magnitude $|S_e|=K_1/(eTK_0)$, with $K_0$ and $K_1$ the transport integrals of part 2. For free electrons with a constant mean free path it is 2.5 µV/K at 707 K. The transport equations keep their form if $S_e$, $\phi$ and the current all change sign while $T$ stays the same. Reversing $S_e$ alone is therefore equivalent to reversing the voltage, and in a uniform filament that only mirrors the temperature profile. So $T_{\max}$ is even in $S_e$. Terms of first order, of relative size $|S_e|/\sqrt L\approx0.016$, make the profile slightly lopsided but leave its maximum unchanged. The maximum changes only at the order $S_e^2/L=2.5\times10^{-4}$, which is negligible beside the losses above.

### 13. Time and field

The steady state needs time to form. Diffusion of heat in the oxide over the length $\ell/\pi$ takes about

$$t\approx\frac{C_{ox}}{\kappa_{ox}}\left(\frac{\ell}{\pi}\right)^2\approx0.10\ \mathrm{ns},$$

for a heat capacity $C_{ox}=1.6\times10^6$ J/(m³ K). The atoms and the oxide therefore reach steady temperatures only in pulses longer than this, provided that the filament keeps its shape meanwhile. The electrons come close to theirs much sooner, because they diffuse out of the filament in about 0.05 ps. The mean field is $0.2\ \mathrm V/30\ \mathrm{nm}\approx0.067$ MV/cm, small on the scale of several MV/cm at which good SiO₂ breaks down.

### 14. The model beside a real cell

A continuous copper bridge with a resistance of tens of ohms and a current of milliamperes represents the strongly formed, low-resistance end of such cells. The current density is $2.4\ \mathrm{mA}/(7.85\times10^{-17}\ \mathrm{m^2})\approx3\times10^9$ A/cm². This is far above the rough $10^6$ to $10^7$ A/cm² at which electromigration limits ordinary copper wiring, so the assumption of a fixed shape is doubtful for anything but short times. In a cell with a resistance of several kilohms or more, the bridge may narrow to a few atoms or be interrupted, and the diffusive theory then does not apply to that spot. Even with a fixed shape, the assumption of a single temperature fails clearly in the filament computed here. With the losses of part 11 included, a common temperature would peak at 645 K, but with separate temperatures the atoms peak at 459 K. That number inherits the uncertainty of the rough values of $G$, $\kappa_{ox}$ and $\kappa_{ph}$, and it leaves out the temperature differences across the filament (which raise the peak on the axis to about 477 K), the heating of the electrodes and the thermal resistance between copper and oxide. The numerical output below lists the values used.

## Values computed for the example and the checks

```
SHEET TEST (units with L = 1, V = 4, left end at T = 1)
 sigma~T^-1, right end 1.0: Tmax solved 2.2359, formula 2.2361, local error 1.7e-04
 sigma~T^+1, right end 1.0: Tmax solved 2.2367, formula 2.2361, local error 1.1e-03
 sigma~T^-1, right end 2.5: Tmax solved 2.8382, formula 2.8383, local error 9.4e-05
INPUTS (rough typical values)
 T0 = 300 K, V = 0.2 V
 length = 30 nm, radius = 5 nm
 sigma(T0) = 5.0e+06 S/m, resistivity slope = 3e-04 /K
 kappa lattice = 4.0, oxide = 1.4 W/(m K)
 electron-lattice coupling = 1e+17 W/(m^3 K)
 electrode sigma = 1e+07 S/m
 Fermi energy = 7.0 eV
 oxide heat capacity = 1.6e+06 J/(m^3 K)
IDEAL MODEL
 L = 2.4430e-08 V^2/K^2
 V^2/(4L) = 4.0933e+05 K^2
 Tmax formula = 706.6 K, kB*Tmax = 60.9 meV
 Tmax from 1D solution = 706.6 K
 high-voltage slope 1/(2 sqrt L) = 3199 K/V
 V = 0.05 V: Tmax = 340 K
 V = 0.10 V: Tmax = 439 K
 V = 0.20 V: Tmax = 707 K
 V = 0.30 V: Tmax = 1005 K
 V = 0.50 V: Tmax = 1627 K
 V for Tmax = 1400 K (copper melts, rough): 0.427 V
 current = 2.41 mA, resistance = 83.0 ohm
NEGLECTED EFFECTS
 lattice conduction, constant sigma: formula 688.4 K, solved 688.4 K
 side loss coefficient = 8.11 W/(m K), radial solution 8.11
 Tmax with side loss only = 661 K
 Tmax with lattice conduction and side loss = 645 K
 same, two temperatures: electrons 679 K, atoms 459 K
 filament 100 nm long, radius 20 nm: electrons 658 K, atoms 626 K
 current in that filament = 11.7 mA
 spreading resistance per electrode = 5.0 ohm
 filament share of the voltage = 0.892
 V between cold electrode depths: filament ends at 416 K
 V across filament alone: ideal Tmax = 777 K
 mean free path = 3.3 nm, ballistic resistance = 11.2 ohm
 Lorenz ratio at Tmax / L - 1 = -2.5e-04
 thermopower size = 2.5 uV/K, S^2/L = 2.5e-04
 oxide settling time = 0.10 ns
 mean field = 0.067 MV/cm
```
